# Appendix A. Exact sampling and amplitude cost of matrix-product and correlator-product states

## A.1 Premises and conventions

Consider $N$ sites with $d$ orthonormal basis states each. A configuration is $\mathbf s=(s_1,\dots,s_N)$, and a nonzero trial state with amplitudes $\Psi(\mathbf s)$ defines the distribution

$$p(\mathbf s)=\frac{|\Psi(\mathbf s)|^2}{Z},\qquad Z=\sum_{\mathbf s}|\Psi(\mathbf s)|^2 . \tag{A1}$$

Each arithmetic operation, table look-up and random number counts as one unit of cost. Arithmetic is taken to be free of rounding, and the random numbers are independent and uniform on $[0,1)$. For a row vector $v$ we write $\|v\|^2=vv^\dagger$.

The local value of a Hermitian operator $\hat O$ is

$$O_{\rm loc}(\mathbf s)=\sum_{\mathbf s'}\langle \mathbf s|\hat O|\mathbf s'\rangle\,\frac{\Psi(\mathbf s')}{\Psi(\mathbf s)} . \tag{A2}$$

Multiplication by $p(\mathbf s)$ cancels the denominator. If no amplitude vanishes, summation over $\mathbf s$ therefore gives

$$\sum_{\mathbf s}p\,O_{\rm loc}=\langle\hat O\rangle,\qquad \sum_{\mathbf s}p\,|O_{\rm loc}|^2=\langle\hat O^2\rangle, \tag{A3}$$

where $\langle\hat O\rangle=\langle\Psi|\hat O|\Psi\rangle/Z$. A variational Monte Carlo calculation thus needs two operations: drawing configurations from $p$, and evaluating amplitude ratios.

## A.2 Amplitudes and ratios of a matrix-product state

A matrix-product state (MPS) with open ends has the amplitudes

$$\Psi(\mathbf s)=B_1^{s_1}B_2^{s_2}\cdots B_N^{s_N}, \tag{A4}$$

where $B_n^{s}$ is a $\chi_{n-1}\times\chi_n$ matrix and $\chi_0=\chi_N=1$. The bond dimension is $\chi=\max_n\chi_n$.

The first factor is a row vector. Evaluated from the left, (A4) is a sequence of vector–matrix products, each costing $O(\chi^2)$, so one amplitude costs $O(N\chi^2)$.

One pass from each end stores all left and right partial products of a configuration, again in $O(N\chi^2)$ operations. If $\mathbf s'$ differs from $\mathbf s$ within a window of $k$ consecutive sites, the stored vectors on both sides of the window are unchanged. Carrying the left vector through the $k$ matrices of the window and closing with the right vector gives $\Psi(\mathbf s')$, and hence the ratio, in $O(k\chi^2)$ operations.

## A.3 Right-canonical form

Matrices $A_n^s$ are called right-canonical if

$$\sum_{s}A_n^{s}A_n^{s\dagger}=\mathbb 1\qquad(n=1,\dots,N). \tag{A5}$$

Every MPS of the form (A4) can be brought to this form. Start at $n=N$ and place the $d$ matrices of the site side by side, forming a $\chi_{n-1}\times d\chi_n$ matrix. Its LQ decomposition reads

$$\big(B_n^{1}\;\cdots\;B_n^{d}\big)=K_n\,\big(A_n^{1}\;\cdots\;A_n^{d}\big), \tag{A6}$$

where the second factor has $\min(\chi_{n-1},d\chi_n)$ orthonormal rows. Orthonormality of these rows is condition (A5). Replacing $B_{n-1}^s$ by $B_{n-1}^sK_n$ and $B_n^s$ by $A_n^s$ leaves all amplitudes unchanged and enlarges no bond. The step is then repeated at site $n-1$.

At the first site $K_1$ is a nonzero number, whose phase we absorb into $A_1^s$. The result is

$$\Psi(\mathbf s)=K_1\,A_1^{s_1}\cdots A_N^{s_N},\qquad K_1>0 . \tag{A7}$$

Each decomposition and each absorption costs $O(d\chi^3)$. The sweep costs $O(Nd\chi^3)$ and is carried out once for a given state.

## A.4 Marginal and conditional probabilities

Define the row and column vectors

$$L_n=A_1^{s_1}\cdots A_n^{s_n},\qquad R_n=A_{n+1}^{s_{n+1}}\cdots A_N^{s_N},$$

with $L_0=R_N=1$. Then $\Psi=K_1L_nR_n$ for every $n$. The right vectors obey

$$\sum_{s_{n+1},\dots,s_N}R_nR_n^\dagger=\mathbb 1 . \tag{A8}$$

The proof is by downward induction. For $n=N$ both sides equal 1. If (A8) holds for $n$, then $R_{n-1}=A_n^{s_n}R_n$ gives

$$\sum_{s_n,\dots,s_N}R_{n-1}R_{n-1}^\dagger=\sum_{s_n}A_n^{s_n}\Big(\sum_{s_{n+1},\dots,s_N}R_nR_n^\dagger\Big)A_n^{s_n\dagger}=\sum_{s_n}A_n^{s_n}A_n^{s_n\dagger}=\mathbb 1,$$

where the last step is (A5). The case $n=0$ states that $Z=K_1^2$, so that $p(\mathbf s)=L_nR_nR_n^\dagger L_n^\dagger$.

The vector $L_n$ does not depend on the sites to the right of $n$. Summing over those sites with (A8) gives the marginal distribution of the first $n$ sites:

$$p(s_1,\dots,s_n)=L_n\Big(\sum_{s_{n+1},\dots,s_N}R_nR_n^\dagger\Big)L_n^\dagger=\|L_n\|^2 . \tag{A9}$$

A conditional probability is the quotient of two successive marginals. For every initial string of nonzero probability,

$$\boxed{\,p(s_n\,|\,s_1,\dots,s_{n-1})=\frac{\|L_{n-1}A_n^{s_n}\|^2}{\|L_{n-1}\|^2}\,} \tag{A10}$$

By (A5), the numerators summed over $s_n$ equal the denominator, so these probabilities add up to one.

## A.5 The direct sampler

Set $v_0=1$ and perform the following steps for $n=1,\dots,N$.

1. Form the $d$ vectors $w_s=v_{n-1}A_n^s$ and the weights $q_s=\|w_s\|^2$.
2. Draw a random number $u$ and take for $s_n$ the first $s$ at which the cumulative sum of the weights exceeds $u$. This selects $s$ with probability $q_s$.
3. Set $v_n=w_{s_n}/\sqrt{q_{s_n}}$.

By induction $v_n=L_n/\|L_n\|$, so the weights $q_s$ are the conditional probabilities (A10). The probability of producing a given configuration is a telescoping product:

$$\prod_{n=1}^N\frac{\|L_{n-1}A_n^{s_n}\|^2}{\|L_{n-1}\|^2}=\frac{\|L_N\|^2}{\|L_0\|^2}=p(\mathbf s). \tag{A11}$$

This is the sense in which the sampling is exact: a single pass has the distribution (A1). Step 1 consists of $d$ vector–matrix products and costs $O(d\chi^2)$, while steps 2 and 3 cost $O(d)$ and $O(\chi)$. One sample therefore costs $O(Nd\chi^2)$.

Each pass starts from $v_0=1$ and uses its own random numbers. Different passes are functions of independent random variables and are thus independent. For the mean $\bar O$ of the local values over $M$ passes, the covariances between different passes vanish, leaving

$$\operatorname{Var}\bar O=\frac1{M^2}\sum_{m=1}^M\operatorname{Var}O_{\rm loc}=\frac{\sigma_O^2}{M}. \tag{A12}$$

Under the premise of (A3), $\sigma_O^2=\langle\hat O^2\rangle-\langle\hat O\rangle^2$.

## A.6 Amplitudes and ratios of a correlator-product state

Choose a collection of clusters $c$ of sites, which may overlap. Assign to each cluster a correlator $C_c$, a table with one number for each configuration $\mathbf s_c$ of its sites. We take all entries to be nonzero. The correlator-product state (CPS) is

$$\Psi(\mathbf s)=\prod_c C_c(\mathbf s_c). \tag{A13}$$

With $N_c$ clusters of $l$ sites each, an amplitude requires $N_c$ table entries, each addressed by $l$ site variables, and costs $O(lN_c)$.

Let $\mathbf s'$ differ from $\mathbf s$ on a set $F$ of sites. A cluster disjoint from $F$ has $\mathbf s'_c=\mathbf s_c$, and its nonzero factor cancels between numerator and denominator. Hence

$$\boxed{\,\frac{\Psi(\mathbf s')}{\Psi(\mathbf s)}=\prod_{c\,\cap F\neq\emptyset}\frac{C_c(\mathbf s'_c)}{C_c(\mathbf s_c)}\,} \tag{A14}$$

If each site belongs to at most $m$ clusters, the product has at most $m|F|$ factors. At fixed $l$, $m$ and $|F|$ its cost is independent of $N$. No assumption about the dimension of the lattice has entered.

## A.7 A correlator-product chain as a matrix-product state

Take an open chain with a correlator on every set of $l$ adjacent sites, $2\le l\le N$:

$$\Psi(\mathbf s)=\prod_{n=1}^{N-l+1}C_n(s_n,\dots,s_{n+l-1}). \tag{A15}$$

For $n>N-l+1$ set $C_n=1$. Label the bond between sites $n$ and $n+1$ by a string of $\min(l-1,N-n)$ site values, and give the two end bonds the empty string. For a label $\alpha$ on the left of site $n$ and a label $\beta$ on its right, define

$$B_n^{s}(\alpha,\beta)=\begin{cases}C_n(s,\beta)&\text{if the string }(s,\beta)\text{ begins with }\alpha,\\ 0&\text{otherwise.}\end{cases} \tag{A16}$$

Every string begins with the empty string, so the condition is met automatically at $n=1$.

Given $s$ and $\beta$, one label $\alpha$ satisfies the condition. Each column of $B_n^s$ thus has a single nonzero entry. In the product (A4), start from the empty label at the right end. The values $s_N,s_{N-1},\dots$ then fix the labels one after another, and the label to the right of site $n$ becomes $(s_{n+1},\dots,s_{n+l-1})$, cut off at site $N$.

The sum over labels therefore reduces to one term. In it site $n$ contributes $C_n(s_n,\dots,s_{n+l-1})$, which reproduces (A15). Counting the labels gives

$$\boxed{\,\chi\le d^{\,l-1}\,} \tag{A17}$$

The right-canonical form of this MPS can be written down directly. Define weights by the backward recursion

$$h_N=1,\qquad h_{n-1}(\alpha)=\sum_{s,\beta}|B_n^s(\alpha,\beta)|^2\,h_n(\beta). \tag{A18}$$

They are positive, because every $\alpha$ begins some string $(s,\beta)$ and the correlators do not vanish. Put

$$A_n^s(\alpha,\beta)=B_n^s(\alpha,\beta)\sqrt{\frac{h_n(\beta)}{h_{n-1}(\alpha)}} . \tag{A19}$$

Then

$$\sum_s\big(A_n^sA_n^{s\dagger}\big)(\alpha,\alpha')=\frac{\sum_{s,\beta}B_n^s(\alpha,\beta)\,B_n^s(\alpha',\beta)^*\,h_n(\beta)}{\sqrt{h_{n-1}(\alpha)\,h_{n-1}(\alpha')}} .$$

For $\alpha\ne\alpha'$ each term vanishes, since no column has two nonzero entries. For $\alpha=\alpha'$ the quotient is 1 by (A18). Condition (A5) is thus satisfied. The square roots cancel in pairs along the chain, leaving $A_1^{s_1}\cdots A_N^{s_N}=\Psi(\mathbf s)/\sqrt{h_0}$, and comparison with (A7) gives $h_0=Z$.

Store the labels as integers in base $d$, so that shortening a string is one integer division. The $d$ matrices of a site have at most $d^{\,l}$ nonzero entries in all. Both the preparation (A18)–(A19) and one pass of the sampler then cost $O(Nd^{\,l})$.

## A.8 Plaquette correlators for the square-lattice Heisenberg model

### Local energy

Take spins $\tfrac12$ on a square lattice with $W\ge2$ columns, $Y\ge2$ rows and open boundaries, so that $N=WY$ and $d=2$. With $\hbar=1$ and $s_i=2S_i^z=\pm1$,

$$\hat H=J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j,\qquad J>0, \tag{A20}$$

where each nearest-neighbour bond is counted once. All $2^N$ configurations are included. The trial state is

$$\Psi(\mathbf s)=(-1)^{n_A(\mathbf s)}\,\Phi(\mathbf s),\qquad \Phi(\mathbf s)=\prod_{\square}C(\mathbf s_\square). \tag{A21}$$

Here $n_A$ counts the down spins on one of the two sublattices, and $C>0$ is a correlator on the four corners of an elementary plaquette. The prefactor, the Marshall sign, is a product of single-site signs. It multiplies each $A_n^s$ by $\pm1$ and changes neither (A5) nor $p$.

The operator $\mathbf S_i\cdot\mathbf S_j=S_i^zS_j^z+\tfrac12(S_i^+S_j^-+S_i^-S_j^+)$ has the diagonal element $s_is_j/4$. For antiparallel spins it also has the element $\tfrac12$ to the configuration $\mathbf s^{ij}$ in which both spins are reversed. This reversal changes $n_A$ by one, because neighbours lie on different sublattices. Equation (A2) becomes

$$E_{\rm loc}=J\sum_{\langle ij\rangle}e_{ij},\qquad e_{ij}(\mathbf s)=\frac{s_is_j}{4}-\frac{1-s_is_j}{4}\,\frac{\Phi(\mathbf s^{ij})}{\Phi(\mathbf s)} . \tag{A22}$$

An interior site belongs to four plaquettes, and two neighbouring interior sites share two. By (A14), a ratio in (A22) involves at most $4+4-2=6$ plaquettes. There are fewer than $2N$ bonds, so the local energy costs $O(N)$.

### Bond dimension

Number the sites row by row. A plaquette then consists of sites $n$, $n+1$, $n+W$ and $n+W+1$, which lie within $l=W+2$ consecutive sites. The state has the form (A15), with $C_n=1$ where no plaquette starts at $n$. Hence $\chi\le2^{W+1}$, and an independent sample costs $O(N2^W)$.

Alternatively, treat each row as one site with $2^W$ states $r$. Then

$$\Phi=\prod_{y=1}^{Y-1}T(r_y,r_{y+1}), \tag{A23}$$

where $T$ is the product of the $W-1$ plaquette correlators between two adjacent rows. This is a chain with $l=2$, and (A17) gives $\chi\le2^W$.

To show that this bound can be attained, take

$$C(\mathbf s_\square)=f^{\,n_e}g^{\,n_d},\qquad f,g>0, \tag{A24}$$

where $n_e$ and $n_d$ count the antiparallel pairs on the four edges and on the two diagonals of the plaquette. Cut the lattice between two rows and regard $\Phi$ as a matrix indexed by the configurations on the two sides. By (A4), its rank is at most the bond dimension at the cut. By (A23), it contains $T$ as a submatrix, up to nonzero row and column factors, so its rank is at least that of $T$.

For $g=1$ the horizontal edges supply nonzero row and column factors of $T$. The vertical edges supply a tensor product of $W$ matrices

$$\begin{pmatrix}1&f^{\mu}\\ f^{\mu}&1\end{pmatrix},$$

where $\mu=1$ or $2$ is the number of plaquettes sharing the edge. Their determinants $1-f^{2\mu}$ are nonzero for $f\ne1$, so $T$ has rank $2^W$. In this ordering the state requires a bond dimension exponential in the width, while each ratio in (A22) still involves at most six plaquettes.

The costs derived above are collected in the table.

| Operation | General MPS | CPS chain | Plaquette CPS |
|---|---|---|---|
| One amplitude | $O(N\chi^2)$ | $O(Nl)$ | $O(N)$ |
| Ratio for two neighbouring sites | $O(\chi^2)$, adjacent in the chain, with stored vectors | at most $l+1$ correlators | at most 6 correlators |
| Canonical form | $O(Nd\chi^3)$ | $O(Nd^{\,l})$ | $O(N2^W)$ |
| One independent sample | $O(Nd\chi^2)$ | $O(Nd^{\,l})$ | $O(N2^W)$ |

## A.9 Numerical illustration

Take $W=Y=4$, with 16 spins, 9 plaquettes and 24 bonds. Use the correlator (A24) with the assumed model parameters $f$ = 1.25 and $g$ = 1.1. All numbers below belong to this trial state.

**Sampling.** With rows as sites, $T$ is a symmetric $16\times16$ matrix. The recursion (A18) reads

$$h_3=1,\qquad h_{y-1}(\alpha)=\sum_\beta T(\alpha,\beta)^2h_y(\beta)\quad(y=3,2),\qquad Z=\sum_{r,\beta}T(r,\beta)^2h_1(\beta),$$

and gives $Z$ = 3.963 × 10⁹. The right-canonical matrices (A19) of $\Phi$ are

$$A_1^r(\beta)=T(r,\beta)\sqrt{\frac{h_1(\beta)}{Z}},\qquad A_y^r(\alpha,\beta)=\delta_{\alpha r}\,T(r,\beta)\sqrt{\frac{h_y(\beta)}{h_{y-1}(\alpha)}},\qquad A_4^r(\alpha)=\delta_{\alpha r},$$

with $y=2,3$ in the middle expression. Along the path that produces one Néel configuration, (A10) gives the following values.

| Row $y$ | Spins | Conditional probability |
|---|---|---|
| 1 | ↓↑↓↑ | 0.1089 |
| 2 | ↑↓↑↓ | 0.3225 |
| 3 | ↓↑↓↑ | 0.3125 |
| 4 | ↑↓↑↓ | 0.2183 |

Their product is 0.002396. In the Néel configuration each plaquette has $n_e=4$ and $n_d=0$, so $\Phi=f^{36}$. Direct evaluation of (A1) gives $f^{72}/Z$ = 0.002396, as (A11) requires.

**A ratio.** Reverse two neighbouring interior spins of this configuration. The two plaquettes containing both spins change from $f^4$ to $f^2g^2$. The four containing one of them change from $f^4$ to $f^2g$, and the other three cancel. Equation (A14) gives

$$\frac{\Phi(\mathbf s^{ij})}{\Phi(\mathbf s)}=\Big(\frac{g^2}{f^2}\Big)^2\Big(\frac{g}{f^2}\Big)^4=\frac{g^8}{f^{12}},$$

which equals 0.1473. The quotient of the two full amplitudes (A23) is likewise 0.1473.

**Energy and statistical error.** By (A3), (A22) and (A23), the mean $\varepsilon_{ij}=\langle\mathbf S_i\cdot\mathbf S_j\rangle$ is

$$\varepsilon_{ij}=\frac1{4Z}\sum_{r_1,\dots,r_4}\Big[s_is_j\prod_{y=1}^3T(r_y,r_{y+1})^2-(1-s_is_j)\prod_{y=1}^3T(r_y,r_{y+1})\,T(r'_y,r'_{y+1})\Big], \tag{A25}$$

where the primes denote the rows of $\mathbf s^{ij}$. Each factor depends on at most two adjacent rows, so each of the two sums is a product of three $16\times16$ matrices between vectors of ones. The symmetry of the square divides the bonds into four classes, according to whether they join corner, edge or interior sites.

The operator $\mathbf S_i\cdot\mathbf S_j$ has the eigenvalues $\tfrac14$ and $-\tfrac34$, so its square is $\tfrac3{16}-\tfrac12\mathbf S_i\cdot\mathbf S_j$. By (A3), the variance of $e_{ij}$ is

$$\sigma_{ij}^2=\tfrac3{16}-\tfrac12\varepsilon_{ij}-\varepsilon_{ij}^2 . \tag{A26}$$

| Bond class | Number | $\varepsilon_{ij}$ | $\sigma_{ij}$ |
|---|---|---|---|
| corner–edge | 8 | -0.3217 | 0.495 |
| edge–edge | 4 | -0.3050 | 0.497 |
| edge–interior | 8 | -0.3644 | 0.487 |
| interior–interior | 4 | -0.3187 | 0.495 |

Summing over the bonds gives the energy per site $\langle\hat H\rangle/(NJ)$ = -0.4990, an upper bound on the ground-state value by the variational principle. It lies below the value $-3/8$ for $f=g=1$, where $p$ is uniform and (A22) averages to $-\tfrac14$ on each bond.

By the Cauchy–Schwarz inequality, the standard deviation of a sum is at most the sum of the standard deviations, so $\sigma_H\le J\sum_{\langle ij\rangle}\sigma_{ij}$. With (A12), $M$ = 10000 passes of the direct sampler estimate the energy per site with a standard error of at most 0.00739 $J$.